# Curvature and layer stresses of an electrode–hafnia–electrode stack on a substrate: verification in Python

```python
# RESULT UNDER TEST: a bonded stack with equibiaxial layer eigenstrains e_i, each
# layer responding equally to them in all in-plane directions, has
# in-plane strain e_s + eps0 + kappa*z; zero net force and zero net moment give
# eps0 and kappa. For thin films whose summed M_i h_i is much less than M_s h_s,
# kappa -> 6 n/(M_s h_s^2), with
# n = sum over films of M_i h_i (e_i - e_s).
# h: thickness, M = E/(1-nu): biaxial modulus, e: eigenstrain, s: substrate,
# z: height from substrate midplane; kappa > 0: film side convex; tension > 0.
# Layers are listed from the bottom up, the substrate first.
import numpy as np
import sympy as sp
from mpmath import mp, mpf
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def balance(h, M, e, z_bottom):
    """Solve force and moment balance; works for floats and mpmath numbers."""
    centres, z = [], z_bottom
    for t in h:
        centres.append(z + t / 2)
        z = z + t
    A = sum(m * t for m, t in zip(M, h))
    B = sum(m * t * c for m, t, c in zip(M, h, centres))
    D = sum(m * t * (c * c + t * t / 12) for m, t, c in zip(M, h, centres))
    N = sum(m * t * x for m, t, x in zip(M, h, e))
    P = sum(m * t * x * c for m, t, x, c in zip(M, h, e, centres))
    det = A * D - B * B
    eps0, kappa = (D * N - B * P) / det, (A * P - B * N) / det
    stress = [m * (eps0 + kappa * c - x) for m, c, x in zip(M, centres, e)]
    return eps0, kappa, stress


def solve_stack(h, M, e):
    """Stable form: substrate eigenstrain removed, origin at its midplane."""
    return balance(h, M, [x - e[0] for x in e], -h[0] / 2)


def thin_terms(h, M, e):
    """Thin-film curvature, first-order ratio, and n."""
    films = range(1, len(h))
    n = sum(M[i] * h[i] * (e[i] - e[0]) for i in films)
    a = sum(M[i] * h[i] for i in films)
    height, first_moment = 0 * h[0], 0 * h[0]
    for i in films:
        first_moment += M[i] * h[i] * (e[i] - e[0]) * (height + h[i] / 2)
        height += h[i]
    ratio = 1 + 2 * first_moment / (n * h[0]) - 4 * a / (M[0] * h[0])
    return 6 * n / (M[0] * h[0] ** 2), ratio, n


# ---- Test: axisymmetric elasticity of a free disc, biquadratic elements ----
def isotropic_stiffness(E, nu):
    lam, mu = E * nu / ((1 + nu) * (1 - 2 * nu)), E / (2 * (1 + nu))
    C = np.zeros((4, 4))
    C[:3, :3] = lam
    C[range(3), range(3)] += 2 * mu
    C[3, 3] = mu
    return C


def disc_fem(radius, h, E, nu, e, dr=0.25, per_layer=3):
    """Return curvature and mid-layer radial stresses near the axis."""
    nr, nz = int(round(radius / dr)), per_layer * len(h)
    nzn = 2 * nz + 1
    dz = np.repeat(np.array(h) / per_layer, per_layer)
    stiff = [isotropic_stiffness(*p) for p in zip(E, nu)]
    # an out-of-plane eigenstrain is added: it must not matter
    free = [np.array([x, x, -3 * x + 1e-3, 0.0]) for x in e]
    gp, gw = np.polynomial.legendre.leggauss(3)
    shape = [np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]) for x in gp]
    slope = [np.array([x - 0.5, -2 * x, x + 0.5]) for x in gp]
    rows, cols, vals = [], [], []
    load = np.zeros(2 * (2 * nr + 1) * nzn)
    for i in range(nr):
        for j in range(nz):
            C, es = stiff[j // per_layer], free[j // per_layer]
            K, f = np.zeros((18, 18)), np.zeros(18)
            for p in range(3):
                r = dr * (i + (gp[p] + 1) / 2)
                for q in range(3):
                    n_r = np.outer(slope[p] * 2 / dr, shape[q]).ravel()
                    n_z = np.outer(shape[p], slope[q] * 2 / dz[j]).ravel()
                    B = np.zeros((4, 18))
                    B[0, 0::2] = n_r
                    B[1, 0::2] = np.outer(shape[p], shape[q]).ravel() / r
                    B[2, 1::2] = n_z
                    B[3, 0::2] = n_z
                    B[3, 1::2] = n_r
                    BC = B.T @ C * (gw[p] * gw[q] * dr * dz[j] / 4 * r)
                    K += BC @ B
                    f += BC @ es
            nodes = np.array([(2 * i + a) * nzn + 2 * j + b
                              for a in range(3) for b in range(3)])
            dof = np.stack([2 * nodes, 2 * nodes + 1], axis=1).ravel()
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            vals.append(K.ravel())
            load[dof] += f
    size = len(load)
    K = coo_matrix((np.concatenate(vals), (np.concatenate(rows),
                   np.concatenate(cols))), shape=(size, size)).tocsc()
    fixed = np.append(2 * np.arange(nzn), 1)  # u_r on axis, one u_z
    keep = np.setdiff1d(np.arange(size), fixed)
    u = np.zeros(size)
    u[keep] = spsolve(K[keep][:, keep], load[keep])
    u = u.reshape(2 * nr + 1, nzn, 2)
    i = int(round(2.0 / (dr / 2)))
    r = i * dr / 2
    out = [-2 * (u[i, 0, 1] - u[0, 0, 1]) / r ** 2]
    for k in range(len(h)):
        j = 2 * (k * per_layer + per_layer // 2) + 1
        strain = np.array([(u[i + 1, j, 0] - u[i - 1, j, 0]) / dr,
                           u[i, j, 0] / r,
                           (u[i, j + 1, 1] - u[i, j - 1, 1]) / dz[j // 2], 0.0])
        out.append((stiff[k] @ (strain - free[k]))[0])
    return np.array(out)


h_t, E_t = [0.40, 0.20, 0.15, 0.25], [1.0, 3.0, 2.0, 3.0]
nu_t, e_t = [0.10, 0.25, 0.40, 0.25], [0.3e-3, -1e-3, 2e-3, 1e-3]
M_t = [E / (1 - nu) for E, nu in zip(E_t, nu_t)]
_, k_t, s_t = solve_stack(h_t, M_t, e_t)
theory = np.array([k_t] + s_t)
f10, f20, f40 = (disc_fem(R, h_t, E_t, nu_t, e_t) for R in (10, 20, 40))
limit = (8 * f40 - 6 * f20 + f10) / 3  # removes 1/R and 1/R^2 edge terms
fem_k_error = abs(limit[0] / k_t - 1)
fem_s_error = np.max(np.abs(limit[1:] - theory[1:])) / np.max(np.abs(s_t))
assert abs(f40[0] / k_t - 1) < 2e-2
assert fem_k_error < 1e-3 and fem_s_error < 1e-3

# ---- Example data: rough typical values; lengths nm, moduli GPa ----
C11, C12, C44 = 166.0, 64.0, 80.0
M_si = C11 + C12 - 2 * C12 ** 2 / C11
E_si = (C11 - C12) * (C11 + 2 * C12) / (C11 + C12)
nu_si = C12 / (C11 + C12)
names = ["Si", "bottom TiN", "HZO", "top TiN"]
h = [775e3, 10.0, 10.0, 10.0]
E_tin, nu_tin, E_hzo, nu_hzo = 450.0, 0.25, 200.0, 0.30
M = [M_si, E_tin / (1 - nu_tin), E_hzo / (1 - nu_hzo), E_tin / (1 - nu_tin)]
alpha = np.array([3e-6, 9e-6, 6e-6, 9e-6])
growth = np.array([0.0, 3e-3, -4e-3, 1e-3])
T_anneal, T_room, T_use = 450.0, 25.0, 85.0
e = list(alpha * (T_room - T_anneal) + growth)
R_wafer = 0.150  # m

# ---- Test: equibiaxial response of (001) silicon in a rotated frame ----
c, s = np.cos(0.4), np.sin(0.4)
axes = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
I3 = np.eye(3)
C4 = (C12 * np.einsum('ij,kl->ijkl', I3, I3)
      + C44 * (np.einsum('ik,jl->ijkl', I3, I3) + np.einsum('il,jk->ijkl', I3, I3))
      + (C11 - C12 - 2 * C44) * np.einsum('in,jn,kn,ln->ijkl', *([axes] * 4)))
in_plane = np.einsum('ijkl,kl->ij', C4, np.diag([1.0, 1.0, 0.0]))
normal = np.einsum('ijkl,kl->ij', C4, np.diag([0.0, 0.0, 1.0]))
sig = in_plane - normal * in_plane[2, 2] / normal[2, 2]
assert np.allclose(sig, np.diag([M_si, M_si, 0.0]), atol=1e-9 * M_si)
assert abs(E_si / (1 - nu_si) / M_si - 1) < 1e-12

# ---- Test: rounding error of stable and naive forms against 50 digits ----
mp.dps = 50
rng = np.random.default_rng(1)
worst_stable = worst_naive = 0.0
for _ in range(30):
    hh = [h[0]] + [float(x) for x in rng.uniform(5, 15, 3)]
    ref = balance([mpf(x) for x in hh], [mpf(float(x)) for x in M],
                  [mpf(float(x)) for x in e], mpf(0))[1]
    worst_stable = max(worst_stable, abs(float(solve_stack(hh, M, e)[1] / ref - 1)))
    worst_naive = max(worst_naive, abs(float(balance(hh, M, e, 0.0)[1] / ref - 1)))
assert worst_stable < 1e-13 and worst_naive > 10 * worst_stable

# ---- Test: thin-film expansion, its remainder must fall as thickness^2 ----
remainder = []
for scale in (mpf('1e-3'), mpf('1e-4')):
    hh = [mpf(1), scale * 1, scale * 2, scale * mpf('0.7')]
    MM = [mpf(1), mpf(3), mpf('1.5'), mpf(2)]
    ee = [mpf('0.2'), mpf(1), mpf('-0.4'), mpf('1.7')]
    x0, k, st = solve_stack(hh, MM, ee)
    k_thin, ratio, n_s = thin_terms(hh, MM, ee)
    remainder.append(abs(k / k_thin - ratio))
    for i in (1, 2, 3):
        rise = st[i] / MM[i] + (ee[i] - ee[0])
        assert abs(rise / (4 * n_s / (MM[0] * hh[0])) - 1) < 50 * scale
    assert abs(-x0 / k + hh[0] / 6) < 50 * scale
remainder_ratio = float(remainder[0] / remainder[1])
assert 90 < remainder_ratio < 110

# ---- Test: large-deflection loss of mean curvature, nonlinear plate ----
w_over_h = 0.1
g_vk = 48 * (1 - nu_si ** 2) * w_over_h ** 2


def plate(x, y):
    b, db, p, dp = y  # scaled slope, membrane function and derivatives
    return np.vstack([db, g_vk * p * b / x - db / x + b / x ** 2,
                      dp, -b * b / (2 * x) - dp / x + p / x ** 2])


x_start = 1e-2


def plate_ends(y0, y1):
    return np.array([y0[0] - x_start * y0[1], y0[2] - x_start * y0[3],
                     y1[2], y1[1] + nu_si * y1[0] - (1 + nu_si)])


x = np.linspace(x_start, 1, 300)
guess = np.vstack([x, np.ones_like(x), x * (1 - x ** 2) / 16, (1 - 3 * x ** 2) / 16])
sol = solve_bvp(plate, plate_ends, x, guess, tol=1e-7, max_nodes=20000)
loss_numeric = 1 - sol.y[0, -1]
loss_formula = (1 - nu_si) * w_over_h ** 2 / 4
assert sol.status == 0 and abs(loss_numeric / loss_formula - 1) < 0.03

# ---- Test: gravity sag of a plate resting on its rim ----
r, R, q, Dp, v = sp.symbols('r R q D nu', positive=True)
w = q * (R**2 - r**2) * ((5 + v) / (1 + v) * R**2 - r**2) / (64 * Dp)
lap = lambda f: sp.diff(r * sp.diff(f, r), r) / r
assert sp.simplify(lap(lap(w)) - q / Dp) == 0
assert sp.simplify((sp.diff(w, r, 2) + v * sp.diff(w, r) / r).subs(r, R)) == 0
h_m = h[0] * 1e-9
D_plate = E_si * 1e9 * h_m ** 3 / (12 * (1 - nu_si ** 2))
density = 2330.0
sag = float(w.subs({r: 0, R: R_wafer, q: density * constants.g * h_m,
                    Dp: D_plate, v: nu_si}))

# ---- Worked example ----
eps0, kappa, stress = solve_stack(h, M, e)
k_thin, ratio, n = thin_terms(h, M, e)
kappa_m = kappa * 1e9
bow = kappa_m * R_wafer ** 2 / 2
force = sum(si * t for si, t in zip(stress[1:], h[1:]))
# the first-order ratio omits terms of the size of this square
stiffness_term = 4 * sum(m * t for m, t in zip(M[1:], h[1:])) / (M[0] * h[0])
wafer_remainder = abs(kappa / k_thin - ratio)
remainder_limit = 2 * stiffness_term ** 2
assert wafer_remainder < remainder_limit
print(f"FEM disc curvature error, R/h=10,20,40: {f10[0]/k_t-1:.2e} "
      f"{f20[0]/k_t-1:.2e} {f40[0]/k_t-1:.2e}")
print(f"FEM extrapolated error: curvature {fem_k_error:.1e}, stress {fem_s_error:.1e}")
print(f"worst rounding error: stable {worst_stable:.1e}, naive {worst_naive:.1e}")
print(f"expansion remainder ratio for 10x thinner films: {remainder_ratio:.1f}")
print(f"plate loss at w/h={w_over_h}: numeric {loss_numeric:.3e}, "
      f"formula {loss_formula:.3e}")
print(f"Si C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa; "
      f"E {E_si:.1f} GPa, nu {nu_si:.3f}")
print(f"TiN E {E_tin:.0f} GPa, nu {nu_tin}; HZO E {E_hzo:.0f} GPa, nu {nu_hzo}")
print(f"T anneal, room, use: {T_anneal:.0f}, {T_room:.0f}, {T_use:.0f} C")
for i in range(4):
    print(f"{names[i]}: h {h[i]:.0f} nm, M {M[i]:.1f} GPa, alpha {alpha[i]*1e6:.0f}e-6/K,"
          f" growth {growth[i]*1e3:.1f}e-3, e {e[i]*1e3:.3f}e-3")
for i in range(1, 4):
    print(f"{names[i]}: e-e_s {(e[i]-e[0])*1e3:.3f}e-3, M*h*(e-e_s) "
          f"{M[i]*h[i]*(e[i]-e[0]):.3f} N/m, stress {stress[i]:.4f} GPa")
print(f"n {n:.3f} N/m, film force {force:.3f} N/m")
print(f"eps0 {eps0:.3e}, curvature {kappa_m:.4e} 1/m, radius {abs(1/kappa_m):.0f} m")
print(f"thin-film curvature {k_thin*1e9:.4e} 1/m, exact/thin - 1 = {kappa/k_thin-1:.2e}")
print(f"first-order ratio - 1 = {ratio-1:.2e}, remainder {wafer_remainder:.1e}, "
      f"limit {remainder_limit:.1e}")
print(f"wafer radius {R_wafer*1e3:.0f} mm, bow {bow*1e6:.2f} um")
top = M[0] * (eps0 + kappa * h[0] / 2) * 1e3
bottom = M[0] * (eps0 - kappa * h[0] / 2) * 1e3
print(f"Si stress at interface {top:.4f} MPa, at back {bottom:.4f} MPa")
print(f"zero-stress plane in Si: z = {-eps0/kappa*1e-3:.1f} um")

# same film force, different layer stresses: the bow cannot tell them apart
e_alt = list(e)
e_alt[2] += 2e-3
e_alt[3] -= 2e-3 * M[2] * h[2] / (M[3] * h[3])
_, k_alt, s_alt = solve_stack(h, M, e_alt)
assert abs(k_alt / kappa - 1) < 1e-4 and abs(s_alt[2] - stress[2]) > 0.3
print(f"alternative stack: HZO {s_alt[2]:.3f} GPa, top TiN {s_alt[3]:.3f} GPa, "
      f"curvature change {k_alt/kappa-1:.1e}")

for hs in (775e3, 1e4, 1e3, 1e2):
    hv = [hs] + h[1:]
    _, kv, sv = solve_stack(hv, M, e)
    kt, rt, _ = thin_terms(hv, M, e)
    R1 = (0.16 * (sum(hv) * 1e-9) ** 2 / ((1 - nu_si) * (kv * 1e9) ** 2)) ** 0.25
    print(f"Si {hs*1e-3:g} um: curvature {kv*1e9:.3e} 1/m, exact/thin {kv/kt:.4f}, "
          f"first order {rt:.4f}")
    print(f"  stresses {sv[1]:.3f}, {sv[2]:.3f}, {sv[3]:.3f} GPa; "
          f"1% mean-curvature loss at disc radius {R1*1e6:.3g} um")

# ---- Sizes of neglected effects ----
print(f"gravity sag on rim support {sag*1e6:.1f} um (density {density:.0f} kg/m3)")
print(f"large-deflection loss of mean curvature, weightless isotropic disc {(1-nu_si)*(bow/h_m)**2/4:.1e}")
e_hot = list(alpha * (T_use - T_anneal) + growth)
s_hot = solve_stack(h, M, e_hot)[2]
print(f"HZO stress at use temperature {s_hot[2]:.4f} GPa")
d_alpha = 0.5e-6
e_unc = list(e)
e_unc[2] += d_alpha * (T_room - T_anneal)
print(f"HZO stress shift for alpha +{d_alpha*1e6:.1f}e-6/K: "
      f"{solve_stack(h, M, e_unc)[2][2]-stress[2]:.4f} GPa")
field, d31, eps_r = 2e8, -2e-12, 30.0  # V/m, m/V, relative permittivity
fraction, axis_difference = 0.10, 0.03
for label, change in (("piezoelectric", d31 * field),
                      ("axis reorientation", fraction * axis_difference / 2)):
    e_new = list(e)
    e_new[2] += change
    _, k_new, s_new = solve_stack(h, M, e_new)
    print(f"{label}: eigenstrain {change:.2e}, HZO stress shift "
          f"{s_new[2]-stress[2]:.3f} GPa, bow shift "
          f"{(k_new-kappa)*1e9*R_wafer**2/2*1e6:.2f} um")
print(f"field {field*1e-8:.0f} MV/cm, d31 {d31*1e12:.0f} pm/V, eps_r {eps_r:.0f}; "
      f"reoriented {fraction:.0%}, axis difference {axis_difference:.0%}")
print(f"electrostatic pressure without ferroelectric polarization {eps_r*constants.epsilon_0*field**2/2*1e-6:.2f} MPa")
print(f"HZO stored elastic energy {stress[2]**2*h[2]/M[2]:.4f} J/m2")
print("done: every assertion held")
```

Running it gives:

```
FEM disc curvature error, R/h=10,20,40: -2.10e-03 -1.04e-03 -5.20e-04
FEM extrapolated error: curvature 1.5e-07, stress 2.5e-08
worst rounding error: stable 3.5e-16, naive 3.2e-12
expansion remainder ratio for 10x thinner films: 97.9
plate loss at w/h=0.1: numeric 1.790e-03, formula 1.804e-03
Si C11, C12, C44: 166, 64, 80 GPa; E 130.4 GPa, nu 0.278
TiN E 450 GPa, nu 0.25; HZO E 200 GPa, nu 0.3
T anneal, room, use: 450, 25, 85 C
Si: h 775000 nm, M 180.7 GPa, alpha 3e-6/K, growth 0.0e-3, e -1.275e-3
bottom TiN: h 10 nm, M 600.0 GPa, alpha 9e-6/K, growth 3.0e-3, e -0.825e-3
HZO: h 10 nm, M 285.7 GPa, alpha 6e-6/K, growth -4.0e-3, e -6.550e-3
top TiN: h 10 nm, M 600.0 GPa, alpha 9e-6/K, growth 1.0e-3, e -2.825e-3
bottom TiN: e-e_s 0.450e-3, M*h*(e-e_s) 2.700 N/m, stress -0.2704 GPa
HZO: e-e_s -5.275e-3, M*h*(e-e_s) -15.071 N/m, stress 1.5070 GPa
top TiN: e-e_s -1.550e-3, M*h*(e-e_s) -9.300 N/m, stress 0.9296 GPa
n -21.671 N/m, film force 21.662 N/m
eps0 -1.547e-07, curvature -1.1979e-03 1/m, radius 835 m
thin-film curvature -1.1984e-03 1/m, exact/thin - 1 = -3.71e-04
first-order ratio - 1 = -3.71e-04, remainder 1.3e-07, limit 3.6e-07
wafer radius 150 mm, bow -13.48 um
Si stress at interface -0.1118 MPa, at back 0.0559 MPa
zero-stress plane in Si: z = -129.2 um
alternative stack: HZO 0.936 GPa, top TiN 1.501 GPa, curvature change 6.8e-06
Si 775 um: curvature -1.198e-03 1/m, exact/thin 0.9996, first order 0.9996
  stresses -0.270, 1.507, 0.930 GPa; 1% mean-curvature loss at disc radius 5.52e+05 um
Si 10 um: curvature -6.996e+00 1/m, exact/thin 0.9720, first order 0.9712
  stresses -0.298, 1.494, 0.902 GPa; 1% mean-curvature loss at disc radius 822 um
Si 1 um: curvature -5.580e+02 1/m, exact/thin 0.7752, first order 0.7121
  stresses -0.492, 1.400, 0.701 GPa; 1% mean-curvature loss at disc radius 29.5 um
Si 0.1 um: curvature -1.757e+04 1/m, exact/thin 0.2441, first order -1.8790
  stresses -0.936, 1.140, 0.054 GPa; 1% mean-curvature loss at disc radius 1.87 um
gravity sag on rim support 105.5 um (density 2330 kg/m3)
large-deflection loss of mean curvature, weightless isotropic disc 5.5e-05
HZO stress at use temperature 1.4556 GPa
HZO stress shift for alpha +0.5e-6/K: 0.0607 GPa
piezoelectric: eigenstrain -4.00e-04, HZO stress shift 0.114 GPa, bow shift -0.71 um
axis reorientation: eigenstrain 1.50e-03, HZO stress shift -0.429 GPa, bow shift 2.67 um
field 2 MV/cm, d31 -2 pm/V, eps_r 30; reoriented 10%, axis difference 3%
electrostatic pressure without ferroelectric polarization 5.31 MPa
HZO stored elastic energy 0.0795 J/m2
done: every assertion held
```
